# Curling and Shortening of a Released Film with Equibiaxial Stress: verification in Python

```python
# Result under test: a released homogeneous film with equibiaxial stress s(z)
# has in-plane strain -s0/M and curvature G/M, where
#   M = E/(1-nu)              biaxial modulus
#   s0 = (1/h) int s dz       mean stress (tension positive)
#   G = (12/h^3) int z s dz   stress gradient, z upward from the mid-plane
# Curvature is w'' (positive: curls upward). E: Young's modulus, nu: Poisson
# ratio, h: thickness, W: width, L: length.
import numpy as np
from numpy.polynomial.legendre import leggauss, Legendre
from scipy.constants import g as gravity
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def free_block(stress, E, nu, L=5.0, W=1.5, h=1.0, degree=4):
    """3D elastic block, all faces free, initial stress s(z) in xx and yy.
    Returns end-to-end strain, curvature from end rotation, mean thickness
    strain and largest remaining stress at interior quadrature points."""
    half = np.array([L, W, h]) / 2
    exps = np.array([(i, j, k) for i in range(degree + 1)
                     for j in range(degree + 1 - i)
                     for k in range(degree + 1 - i - j)])
    n = len(exps)
    nodes, weights = leggauss(8)

    def values(p):
        return np.prod(p[:, None, :] ** exps[None], axis=2)

    def gradient(p, axis):
        factors = p[:, None, :] ** exps[None]
        e = exps[:, axis]
        factors[:, :, axis] = e * p[:, None, axis] ** np.maximum(e - 1, 0)
        return np.prod(factors, axis=2) / half[axis]

    p = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij")).reshape(3, -1).T
    wt = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
    gx, gy, gz = (gradient(p, a) for a in range(3))
    B = np.zeros((len(p), 6, 3 * n))
    ux, uy, uz = slice(0, n), slice(n, 2 * n), slice(2 * n, 3 * n)
    B[:, 0, ux], B[:, 1, uy], B[:, 2, uz] = gx, gy, gz
    B[:, 3, uy], B[:, 3, uz] = gz, gy
    B[:, 4, ux], B[:, 4, uz] = gz, gx
    B[:, 5, ux], B[:, 5, uy] = gy, gx
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    C = np.diag([2 * mu] * 3 + [mu] * 3)
    C[:3, :3] += lam
    initial = np.zeros((len(p), 6))
    initial[:, 0] = initial[:, 1] = stress(p[:, 2] * half[2])
    CB = np.einsum("ij,pja->pia", C, B)
    weighted = (B * wt[:, None, None]).reshape(-1, 3 * n)
    K = weighted.T @ CB.reshape(-1, 3 * n)
    f = -weighted.T @ initial.ravel()
    a = np.linalg.lstsq(K, f, rcond=1e-12)[0]
    remaining = CB @ a + initial
    thickness_strain = wt @ (B[:, 2] @ a) / wt.sum()
    q = np.array(np.meshgrid(nodes, nodes, indexing="ij")).reshape(2, -1).T
    wq = np.outer(weights, weights).ravel() / 4
    one = np.ones((len(q), 1))
    du = (values(np.hstack([one, q])) - values(np.hstack([-one, q]))) @ a[ux]
    z = q[:, 1] * half[2]
    return (wq @ du / L, -12 * (wq @ (z * du)) / (h**2 * L),
            thickness_strain, np.abs(remaining).max())


def clamped_plate(nx, ny, nu, L):
    """Plate of width 1 and length L clamped at x=0, natural curvature 1 in
    both directions. Returns tip height/(L^2/2) and curvature far from root."""
    px = [Legendre.basis(i, domain=[0, L]) for i in range(nx)]
    py = [Legendre.basis(2 * j, domain=[-0.5, 0.5]) for j in range(ny)]

    def X(x, d):
        p0 = np.array([b(x) for b in px]).T
        p1 = np.array([b.deriv(1)(x) for b in px]).T
        p2 = np.array([b.deriv(2)(x) for b in px]).T
        x = x[:, None]
        return (x**2 * p0, 2 * x * p0 + x**2 * p1,
                2 * p0 + 4 * x * p1 + x**2 * p2)[d] / L**2

    def Y(y, d):
        return np.array([(b.deriv(d) if d else b)(y) for b in py]).T

    def field(x, y, dx, dy):
        return np.einsum("xi,yj->xyij", X(x, dx), Y(y, dy)).reshape(
            len(x) * len(y), nx * ny)

    gx, wx = leggauss(nx + 12)
    gy, wy = leggauss(2 * ny + 4)
    x, y = L * (gx + 1) / 2, gy / 2
    wt = np.outer(wx * L / 2, wy / 2).ravel()[:, None]
    xx, yy, xy = field(x, y, 2, 0), field(x, y, 0, 2), field(x, y, 1, 1)
    K = (xx.T @ (wt * (xx + nu * yy)) + yy.T @ (wt * (yy + nu * xx))
         + 2 * (1 - nu) * xy.T @ (wt * xy))
    f = (1 + nu) * ((xx + yy) * wt).sum(axis=0)
    a = np.linalg.solve(K, f)
    mid = np.array([0.0])
    tip = (field(np.array([L]), mid, 0, 0) @ a)[0]
    slope = field(np.array([0.4 * L, 0.8 * L]), mid, 1, 0) @ a
    return tip / (L**2 / 2), (slope[1] - slope[0]) / (0.4 * L)


def strip_double_curvature(eta, nu):
    """Long strip with equal natural curvatures k0; eta = k0 W^2/h.
    Minimizes bending plus stretching energy; returns curvature/k0."""
    s, wt = leggauss(20)
    s, wt = s / 2, wt / 2
    orders = 2 * np.arange(1, 5)
    F = s[:, None] ** orders
    F2 = orders * (orders - 1) * s[:, None] ** (orders - 2)
    Fc = F - wt @ F
    bend = F2.T @ (wt[:, None] * F2)
    var = Fc.T @ (wt[:, None] * Fc)
    mean2 = wt @ F2
    c = 12 * (1 - nu**2) * eta**2

    def moment(k):
        a = np.linalg.solve(bend + c * k**2 * var, mean2 * (1 - nu * (k - 1)))
        return k - 1 + nu * (mean2 @ a - 1) + c * k * (a @ var @ a)

    return brentq(moment, 0.9, 1.1, xtol=1e-14)


def bonded_root(n, nu):
    """Plane-strain film (h=1, E=1, uniform stress 1), underside fixed for
    x<=0 and free for x>0. Returns rotations at x=2 and 3 and strain there."""
    columns = 7 * n
    D = np.array([[1 - nu, nu, 0], [nu, 1 - nu, 0],
                  [0, 0, (1 - 2 * nu) / 2]]) / ((1 + nu) * (1 - 2 * nu))
    side = 1.0 / n
    ke, fe = np.zeros((8, 8)), np.zeros(8)
    corners = np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]])
    for r in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for t in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            dx = corners[:, 0] * (1 + t * corners[:, 1]) / 4 * 2 / side
            dz = corners[:, 1] * (1 + r * corners[:, 0]) / 4 * 2 / side
            B = np.zeros((3, 8))
            B[0, 0::2], B[1, 1::2] = dx, dz
            B[2, 0::2], B[2, 1::2] = dz, dx
            ke += B.T @ D @ B * side**2 / 4
            fe -= B[0] * side**2 / 4
    i, j = np.meshgrid(np.arange(columns), np.arange(n), indexing="ij")
    base = (i * (n + 1) + j).ravel()
    conn = np.stack([base, base + n + 1, base + n + 2, base + 1], axis=1)
    dofs = np.stack([2 * conn, 2 * conn + 1], axis=2).reshape(-1, 8)
    size = 2 * (columns + 1) * (n + 1)
    rows, cols = np.repeat(dofs, 8, axis=1).ravel(), np.tile(dofs, (1, 8)).ravel()
    K = coo_matrix((np.tile(ke.ravel(), len(dofs)), (rows, cols)),
                   shape=(size, size)).tocsr()
    f = np.zeros(size)
    np.add.at(f, dofs.ravel(), np.tile(fe, len(dofs)))
    bottom = np.arange(3 * n + 1) * (n + 1)
    fixed = np.concatenate([2 * bottom, 2 * bottom + 1, 2 * np.arange(n + 1)])
    free = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[free] = spsolve(K[free][:, free].tocsc(), f[free])
    ux = u[0::2].reshape(columns + 1, n + 1)
    rotation = [-(ux[(3 + x) * n, -1] - ux[(3 + x) * n, 0]) for x in (2, 3)]
    return rotation[0], rotation[1], ux[6 * n].mean() - ux[5 * n].mean()


# Example: amorphous HfO2 film; material constants are rough typical values.
E, nu, density, expansion = 200e9, 0.27, 9.7e3, 6e-6
h, W, L = 100e-9, 2e-6, 20e-6
s_bottom, s_top = 250e6, 350e6
M = E / (1 - nu)
s0, G = (s_bottom + s_top) / 2, (s_top - s_bottom) / h
kappa = G / M
tip = kappa * L**2 / 2

# Free three-dimensional block in units E=1, h=1.
Mb = 1 / (1 - nu)
uni = free_block(lambda z: 1 + 0 * z, 1.0, nu)
lin = free_block(lambda z: z, 1.0, nu)
profile = lambda z: 0.3 + 0.5 * z + 0.7 * z**2 + 2 * z**3
cur = free_block(profile, 1.0, nu)
mean_profile = quad(profile, -0.5, 0.5)[0]
grad_profile = 12 * quad(lambda z: z * profile(z), -0.5, 0.5)[0]
assert abs(uni[0] + 1 / Mb) < 1e-7 and abs(uni[1]) < 1e-7
assert abs(uni[2] - 2 * nu) < 1e-7
assert abs(lin[0]) < 1e-7 and abs(lin[1] - 1 / Mb) < 1e-7
assert uni[3] < 1e-7 and lin[3] < 1e-7
assert abs(cur[0] + mean_profile / Mb) < 1e-7
assert abs(cur[1] - grad_profile / Mb) < 1e-7
assert cur[3] > 0.01  # a curved profile cannot relax completely

# Ideal clamp; tolerances allow for the weak corner singularities.
ratio_coarse, _ = clamped_plate(20, 4, nu, L / W)
clamp_ratio, far_curvature = clamped_plate(26, 5, nu, L / W)
assert abs(clamp_ratio - ratio_coarse) < 2e-3
assert abs(far_curvature - 1) < 5e-3
assert abs(clamp_ratio - 1) < W / L

# Uniform stress in a film bonded from below to a rigid base at its root.
tilt_coarse = bonded_root(12, nu)[1]
tilt2, tilt3, strain_far = bonded_root(24, nu)
assert tilt3 > 0 and abs(tilt3 / tilt_coarse - 1) < 0.1
assert abs(tilt2 / tilt3 - 1) < 0.01  # no curvature beyond the root
assert abs(strain_far / -(1 - nu**2) - 1) < 0.01
root_tilt = tilt3 * s0 / E

# Modulus varying linearly through the thickness, uniform stress only.
difference = 0.05
a = difference / h
x, wx = leggauss(12)
z, wz = x * h / 2, wx * h / 2
Mz = M * (1 + a * z)
system = np.array([[wz @ Mz, -(wz @ (Mz * z))],
                   [wz @ (Mz * z), -(wz @ (Mz * z**2))]])
scale = np.array([1.0, 1 / h])  # unknowns: strain and curvature times h
balance = np.array([[system[0, 0], system[0, 1] / h],
                    [system[1, 0] / h, system[1, 1] / h**2]])
graded = np.linalg.solve(balance, -s0 * scale * np.array([wz.sum(), wz @ z]))
kappa_graded = -a * s0 / (M * (1 - (a * h)**2 / 12))
assert abs(graded[1] / h / kappa_graded - 1) < 1e-9

# Double curvature of the strip.
eta = kappa * W**2 / h
double_shift = strip_double_curvature(eta, nu) - 1
double_formula = -(1 - nu) * eta**2 / 60
assert abs(double_shift / double_formula - 1) < 0.01

# Surface-stress difference, represented by a thin stressed skin on top.
df = 0.1
skin = 1e-4 * h
skin_moment = quad(lambda q: df * (h / 2 - skin * q), 0, 1)[0]
kappa_surface = 6 * df / (M * h**2)
assert abs(12 * skin_moment / (M * h**3) / kappa_surface - 1) < 3e-4

# Own weight: closed form against integration of the bending moment.
sag = 1.5 * density * gravity * L**4 / (E * h**2)
sag_integral = L**4 * density * gravity * h / (2 * E * h**3 / 12) * quad(
    lambda q: (1 - q)**3, 0, 1)[0]
assert abs(sag / sag_integral - 1) < 1e-9

# Circular arc: small-slope results against integration of the direction.
arc_height = L * quad(lambda q: np.sin(kappa * L * q), 0, 1)[0]
arc_short = L * quad(lambda q: 1 - np.cos(kappa * L * q), 0, 1)[0]
assert abs(arc_height / tip - 1) < 1e-3
assert abs(arc_short / (kappa**2 * L**3 / 6) - 1) < 1e-3

print("INPUTS (HfO2, rough typical constants)")
print(f"Young's modulus E = {E/1e9:.0f} GPa")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"thickness h = {h*1e9:.0f} nm")
print(f"width W = {W*1e6:.0f} um")
print(f"length L = {L*1e6:.0f} um")
print(f"stress at bottom = {s_bottom/1e6:.0f} MPa")
print(f"stress at top = {s_top/1e6:.0f} MPa")
print("RESULTS")
print(f"biaxial modulus M = {M/1e9:.1f} GPa")
print(f"mean stress s0 = {s0/1e6:.0f} MPa")
print(f"stress gradient G = {G/1e15:.2f} MPa/nm")
print(f"curvature G/M = {kappa:.0f} 1/m")
print(f"radius M/G = {1e6/kappa:.1f} um")
print(f"curvature if E replaced M = {G/E:.0f} 1/m")
print(f"tip height, small slope = {tip*1e9:.1f} nm")
print(f"tip height, full arc = {arc_height*1e9:.1f} nm")
print(f"in-plane strain -s0/M = {-s0/M:.3e}")
print(f"length change = {-s0*L/M*1e9:.1f} nm")
print(f"width change = {-s0*W/M*1e9:.2f} nm")
print(f"thickness change = {2*nu*s0*h/E*1e9:.3f} nm")
print(f"projection loss by curl = {arc_short*1e9:.1f} nm")
print("FREE 3D BLOCK (E = 1, h = 1)")
print(f"uniform stress 1: strain = {uni[0]:.6f}")
print(f"uniform stress 1: |curvature| < 1e-7: {abs(uni[1]) < 1e-7}")
print(f"gradient 1: curvature = {lin[1]:.6f}")
print(f"1/M in these units = {1/Mb:.6f}")
print(f"curved profile: gradient G = {grad_profile:.4f}")
print(f"curved profile: curvature = {cur[1]:.6f}")
print(f"curved profile: G/M = {grad_profile/Mb:.6f}")
print(f"curved profile: largest stress left at sampled interior points = {cur[3]:.3f}")
print("NEGLECTED EFFECTS")
print(f"ideal clamp: tip height change = {100*(clamp_ratio-1):.1f} %")
print(f"clamped plate: far curvature/(G/M) = {far_curvature:.4f}")
print(f"root bonded to rigid base: tilt/(s0/E) = {tilt3:.2f}")
print(f"root bonded to rigid base: tilt = {root_tilt*1e3:.2f} mrad")
print(f"root bonded to rigid base: tip rise = {root_tilt*L*1e9:.0f} nm")
print(f"modulus difference top-bottom = {100*difference:.0f} %")
print(f"its curvature from s0 = {kappa_graded:.0f} 1/m")
print(f"relative to G/M = {100*kappa_graded/kappa:.1f} %")
print(f"surface-stress difference = {df:.1f} N/m")
print(f"its curvature = {kappa_surface:.0f} 1/m")
print(f"relative to G/M = {100*kappa_surface/kappa:.1f} %")
print(f"width parameter kappa W^2/h = {eta:.3f}")
print(f"double-curvature change = {100*double_shift:.4f} %")
print(f"density = {density/1e3:.1f} g/cm3")
print(f"sag under own weight = {sag*1e9:.4f} nm")
print(f"thermal expansion = {expansion*1e6:.0f} ppm/K")
print(f"lengthening for 100 K = {expansion*100*L*1e9:.0f} nm")
print("OK")
```

Printed output:

```
INPUTS (HfO2, rough typical constants)
Young's modulus E = 200 GPa
Poisson ratio nu = 0.27
thickness h = 100 nm
width W = 2 um
length L = 20 um
stress at bottom = 250 MPa
stress at top = 350 MPa
RESULTS
biaxial modulus M = 274.0 GPa
mean stress s0 = 300 MPa
stress gradient G = 1.00 MPa/nm
curvature G/M = 3650 1/m
radius M/G = 274.0 um
curvature if E replaced M = 5000 1/m
tip height, small slope = 730.0 nm
tip height, full arc = 729.7 nm
in-plane strain -s0/M = -1.095e-03
length change = -21.9 nm
width change = -2.19 nm
thickness change = 0.081 nm
projection loss by curl = 17.8 nm
FREE 3D BLOCK (E = 1, h = 1)
uniform stress 1: strain = -0.730000
uniform stress 1: |curvature| < 1e-7: True
gradient 1: curvature = 0.730000
1/M in these units = 0.730000
curved profile: gradient G = 0.8000
curved profile: curvature = 0.584000
curved profile: G/M = 0.584000
curved profile: largest stress left at sampled interior points = 0.179
NEGLECTED EFFECTS
ideal clamp: tip height change = 2.1 %
clamped plate: far curvature/(G/M) = 1.0000
root bonded to rigid base: tilt/(s0/E) = 1.38
root bonded to rigid base: tilt = 2.07 mrad
root bonded to rigid base: tip rise = 41 nm
modulus difference top-bottom = 5 %
its curvature from s0 = -548 1/m
relative to G/M = -15.0 %
surface-stress difference = 0.1 N/m
its curvature = 219 1/m
relative to G/M = 6.0 %
width parameter kappa W^2/h = 0.146
double-curvature change = -0.0259 %
density = 9.7 g/cm3
sag under own weight = 0.0114 nm
thermal expansion = 6 ppm/K
lengthening for 100 K = 12 nm
OK
```
